**Charge response of negative-U defects at a gate-stack interface**

A defect that exchanges electron pairs has the peak response \(d\langle n\rangle/d\mu=(1/kT)/(1+w/2)\), where \(n\) is its electron number, \(\mu\) the Fermi level and \(w=g_1e^{U/2kT}/\sqrt{g_0g_2}\) the weight of the odd state at the pair crossing. Here \(U\) is the correlation energy and \(g_0,g_1,g_2\) are the degeneracies of the states with 0, 1 and 2 electrons. The program finds peaks by numerical search on differentiated Gibbs averages and asserts that they agree with this formula, and with \(1/(4kT)\) for one-electron levels of several degeneracies. It also asserts the line shape, the splitting of the peak as \(w\) passes 4, the widths and areas, and the peak heights under broad Gaussian disorder. Surface-potential slopes from the nonlinear gate equation are compared with the capacitance formula, and the linearized rate equations with a single relaxation time. Both slope calculations spread the defect charge into a uniform sheet; at the density used, the discreteness of the charges can change the slopes considerably. For \(U=-0.5\) eV at 300 K the output gives peaks of 38.68 and 9.67 per eV, a ratio of 3.9997. Level disorder of 0.1 eV lowers the ratio to 2.14, and with an assumed exit rate of \(10^8\) s\(^{-1}\) from the odd state to either side the pair response has a corner frequency of about 2 kHz. This frequency illustrates the formula and is not an estimate for the depleted silicon interface, where the two exit rates can differ greatly and the response can be far slower.

## Numerical check

```python
"""
Result under test: a defect with strongly negative correlation energy U, which
exchanges electrons in pairs, has a peak charge response d<n>/dmu that tends
to 1/kT from below; a level holding at most one electron peaks at 1/(4 kT).

Symbols: n electrons on the defect (0, 1, 2) with energies 0, E1, 2*E1 + U and
degeneracies g0, g1, g2; mu Fermi level; kt thermal energy in eV;
w = g1*exp(U/(2*kt))/sqrt(g0*g2) weight of the odd state at the pair crossing.
Finite-U peak: (1/kt)/(1 + w/2).  Energies in eV, other quantities in SI.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

e = const.e
eps0 = const.epsilon_0


def thermal_energy(temperature):
    return const.k * temperature / e


def pair_states(e1, u, g=(1, 2, 1)):
    return [(0, 0.0, g[0]), (1, e1, g[1]), (2, 2 * e1 + u, g[2])]


def single_states(e1, g=1):
    return [(0, 0.0, 1), (1, e1, g)]


def gibbs(mu, states, kt):
    """Mean and variance of n from the explicit Gibbs sum."""
    n, energy, g = np.array(states, dtype=float).T
    mu = np.asarray(mu, dtype=float)[..., None]
    logs = np.log(g) - (energy - n * mu) / kt
    weights = np.exp(logs - logs.max(axis=-1, keepdims=True))
    prob = weights / weights.sum(axis=-1, keepdims=True)
    mean = (prob * n).sum(axis=-1)
    var = (prob * (n - mean[..., None]) ** 2).sum(axis=-1)
    return mean, var


def response(mu, states, kt):
    """d<n>/dmu by central differences of the Gibbs average."""
    h = 1e-3 * kt
    upper = gibbs(mu + h, states, kt)[0]
    lower = gibbs(mu - h, states, kt)[0]
    return (upper - lower) / (2 * h)


def find_peak(states, kt, center, half_range=0.4):
    grid = np.linspace(center - half_range, center + half_range, 8001)
    best = grid[np.argmax(response(grid, states, kt))]
    step = grid[1] - grid[0]
    found = minimize_scalar(lambda m: -float(response(m, states, kt)),
                            bounds=(best - 2 * step, best + 2 * step),
                            method="bounded", options={"xatol": 1e-10})
    return found.x, -found.fun


def odd_weight(u, kt, g=(1, 2, 1)):
    return g[1] * np.exp(u / (2 * kt)) / np.sqrt(g[0] * g[2])


def pair_peak_formula(u, kt, g=(1, 2, 1)):
    return 1 / kt / (1 + odd_weight(u, kt, g) / 2)


T = 300.0
kt = thermal_energy(T)
E1 = 0.3
U = -0.5

# Response equals variance / kT, away from the peak as well.
mus = np.linspace(-0.1, 0.2, 61)
for states in (pair_states(E1, U), pair_states(E1, -0.05), single_states(0.05)):
    assert np.allclose(response(mus, states, kt), gibbs(mus, states, kt)[1] / kt,
                       rtol=1e-5, atol=1e-6)

# Height and place of the pair peak for several U and degeneracies.
for u in (-0.5, -0.1, -0.03, 0.0, 0.02):
    for g in ((1, 2, 1), (1, 2, 3), (2, 1, 1)):
        place = E1 + u / 2 + kt / 2 * np.log(g[0] / g[2])
        mu_peak, height = find_peak(pair_states(E1, u, g), kt, E1 + u / 2)
        assert abs(height / pair_peak_formula(u, kt, g) - 1) < 2e-6
        assert abs(mu_peak - place) < 1e-3 * kt
        assert height < 1 / kt

# Full line shape at finite U.
u_shape = -0.04
w_shape = odd_weight(u_shape, kt)
x = np.linspace(-4, 4, 41)
shape = (4 + 2 * w_shape * np.cosh(x)) / (2 * np.cosh(x) + w_shape) ** 2 / kt
numeric = response(E1 + u_shape / 2 + x * kt, pair_states(E1, u_shape), kt)
assert np.allclose(shape, numeric, rtol=1e-5)

# The central maximum splits when w passes 4.
for w, central_is_top in ((3.9, True), (4.1, False)):
    u = 2 * kt * np.log(w / 2)
    middle, side = response(E1 + u / 2 + np.array([0.0, 0.3]) * kt,
                            pair_states(E1, u), kt)
    assert (middle > side) == central_is_top

# One-electron level: height independent of degeneracy, place shifted.
for g in (1, 2, 4):
    mu_peak, height = find_peak(single_states(E1, g), kt, E1)
    assert abs(height * 4 * kt - 1) < 1e-6
    assert abs(mu_peak - (E1 - kt * np.log(g))) < 1e-3 * kt
# Strongly positive U also gives one-electron peaks.
assert abs(find_peak(pair_states(E1, 0.5), kt, E1 + 0.25)[1] * 4 * kt - 1) < 1e-6

# Worked example: peaks, widths and areas.
pair = pair_states(E1, U)
single = single_states(E1)
mu_pair, chi_pair = find_peak(pair, kt, E1 + U / 2)
mu_single, chi_single = find_peak(single, kt, E1)


def full_width(states, center, height):
    edge = brentq(lambda d: float(response(center + d, states, kt)) - height / 2,
                  0, 10 * kt)
    return 2 * edge


width_pair = full_width(pair, mu_pair, chi_pair)
width_single = full_width(single, mu_single, chi_single)
assert abs(width_pair / (2 * np.arccosh(np.sqrt(2)) * kt) - 1) < 1e-3
assert abs(width_single / (4 * np.arccosh(np.sqrt(2)) * kt) - 1) < 1e-4

offsets = np.linspace(-1.2, 1.2, 24001)
d_off = offsets[1] - offsets[0]
area_pair = response(mu_pair + offsets, pair, kt).sum() * d_off
area_single = response(mu_single + offsets, single, kt).sum() * d_off
assert abs(area_pair - 2) < 1e-5 and abs(area_single - 1) < 1e-5

u_one_percent = -2 * kt * np.log(99.0)  # g = (1, 2, 1), peak at 99 % of limit
assert abs(find_peak(pair_states(E1, u_one_percent), kt,
                     E1 + u_one_percent / 2)[1] * kt - 0.99) < 1e-5


# Gaussian disorder of the level positions at fixed U.
def disordered_peak(states, center, sigma):
    gauss = np.exp(-offsets**2 / (2 * sigma**2)) / np.sqrt(2 * np.pi) / sigma
    return (response(center + offsets, states, kt) * gauss).sum() * d_off


wide = 0.5
for states, center, electrons, spread in (
        (pair, mu_pair, 2, np.pi**2 / 12), (single, mu_single, 1, np.pi**2 / 3)):
    law = electrons / np.sqrt(2 * np.pi) / wide * (1 - spread * kt**2 / 2 / wide**2)
    assert abs(disordered_peak(states, center, wide) / law - 1) < 1e-4
sigma = 0.1
chi_pair_dis = disordered_peak(pair, mu_pair, sigma)
chi_single_dis = disordered_peak(single, mu_single, sigma)

# Gate stack: rough values for HfO2 on p-type silicon.
N = 1e16            # defects per m2
eot = 1e-9          # equivalent oxide thickness, m
doping = 1e23       # acceptors per m3
eps_si = 11.7
eps_hfo2 = 20.0
psi_cross = 0.5     # band bending at which the defect peak is met, V
c_ox = 3.9 * eps0 / eot
c_si = np.sqrt(e * eps_si * eps0 * doping / (2 * psi_cross))
t_hfo2 = eot * eps_hfo2 / 3.9


def oxide_voltage(psi, states, center, capacity, density=N):
    """Depletion charge minus positive defect charge, over oxide capacitance."""
    q_dep = np.sqrt(2 * e * eps_si * eps0 * doping * psi)
    filled = gibbs(center + psi - psi_cross, states, kt)[0]
    return (q_dep - e * density * (capacity - filled)) / c_ox


def gate_voltage(psi, *args):
    return psi + oxide_voltage(psi, *args)


def solved_slope(*args):
    v0 = gate_voltage(psi_cross, *args)
    dv = 1e-5
    psi = [brentq(lambda p: float(gate_voltage(p, *args)) - v, 0.3, 0.7, xtol=1e-14)
           for v in (v0 - dv, v0 + dv)]
    return (psi[1] - psi[0]) / (2 * dv)


c_pair = e * N * pair_peak_formula(U, kt)
c_single = e * N / (4 * kt)
slope_pair = solved_slope(pair, mu_pair, 2)
slope_single = solved_slope(single, mu_single, 1)
assert abs(slope_pair / (c_ox / (c_ox + c_si + c_pair)) - 1) < 1e-5
assert abs(slope_single / (c_ox / (c_ox + c_si + c_single)) - 1) < 1e-5
slope_none = c_ox / (c_ox + c_si)
slope_dis = c_ox / (c_ox + c_si + e * N * chi_pair_dis)
slope_single_dis = c_ox / (c_ox + c_si + e * N * chi_single_dis)

low, high = psi_cross - 10 * kt, psi_cross + 10 * kt
extra_pair = (gate_voltage(high, pair, mu_pair, 2) - gate_voltage(low, pair, mu_pair, 2)
              - gate_voltage(high, pair, mu_pair, 2, 0.0)
              + gate_voltage(low, pair, mu_pair, 2, 0.0))
assert abs(extra_pair / (2 * e * N / c_ox) - 1) < 1e-5


# Pair exchange through the odd state, which empties at rate k to either side.
def rate_matrix(shift, w, k):
    up0, up2 = k * w * np.exp(shift), k * w * np.exp(-shift)
    return np.array([[-up0, k, 0], [up0, -2 * k, up2], [0, k, -up2]])


def dynamic_response(omega, w, k):
    """Linear response of <n> to a small oscillation of mu/kT."""
    equilibrium = np.array([1, w, 1]) / (2 + w)
    h = 1e-4
    drive = (rate_matrix(h, w, k) - rate_matrix(-h, w, k)) @ equilibrium / (2 * h)
    change = np.linalg.solve(1j * omega * np.eye(3) - rate_matrix(0, w, k), drive)
    return change[1] + 2 * change[2]


exit_time = 1e-8    # assumed time to leave the odd state, same for either side, s
w_ex = odd_weight(U, kt)
for w in (w_ex, 0.3, 1.5):
    for omega_tau in (0.1, 1.0, 10.0):
        omega = omega_tau * w / exit_time
        expected = 1 / (1 + w / 2) / (1 + 1j * omega_tau)
        assert abs(dynamic_response(omega, w, 1 / exit_time) / expected - 1) < 1e-6
tau = exit_time / w_ex


def in_phase(frequency):
    omega = 2 * np.pi * frequency
    return (dynamic_response(omega, w_ex, 1 / exit_time).real * (1 + w_ex / 2))


# Other neglected effects for the numbers of the example.
T_hot = 398.0
kt_hot = thermal_energy(T_hot)
chi_hot = find_peak(pair, kt_hot, E1 + U / 2)[1]
assert abs(chi_hot / pair_peak_formula(U, kt_hot) - 1) < 2e-6

depth = 0.5e-9
c_inner = c_ox * t_hfo2 / depth
c_outer = c_ox * t_hfo2 / (t_hfo2 - depth)
# Charge balance at the silicon surface and at the plane of the defects.
nodes = np.array([[c_si + c_inner, -c_inner],
                  [-c_inner, c_inner + c_outer + c_pair]])
slope_deep = np.linalg.solve(nodes, np.array([0.0, c_outer]))[0]

distance = N ** -0.5
neighbour_step = 2 * e / (4 * np.pi * eps0 * (eps_si + eps_hfo2) / 2 * distance)
n_intrinsic = 1e16  # rough value for silicon at 300 K, per m3
surface_electrons = n_intrinsic**2 / doping * np.exp(psi_cross / kt)
psis = np.linspace(low, high, 401)
field = np.max(np.abs(oxide_voltage(psis, pair, mu_pair, 2))) / t_hfo2

uf = 100.0          # F/m2 to uF/cm2
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kt:.5f} eV")
print(f"Correlation energy U: {U:.2f} eV")
print(f"One-electron energy E1: {E1:.2f} eV")
print("Degeneracies g0, g1, g2: 1, 2, 1")
print(f"Pair crossing mu*: {mu_pair:.4f} eV")
print(f"Odd-state weight w: {w_ex:.3e}")
print(f"Limit 1/kT: {1 / kt:.3f} per eV")
print(f"Pair peak: {chi_pair:.3f} per eV")
print(f"One-electron peak: {chi_single:.3f} per eV")
print(f"Peak ratio: {chi_pair / chi_single:.4f}")
for u in (-0.1, 0.0):
    ratio = find_peak(pair_states(E1, u), kt, E1 + u / 2)[1] / chi_single
    print(f"Peak ratio at U = {u:.1f} eV: {ratio:.3f}")
print(f"|U| for 99 % of the limit: {-u_one_percent:.3f} eV")
print(f"Pair peak full width at half height: {1e3 * width_pair:.1f} meV")
print(f"One-electron full width: {1e3 * width_single:.1f} meV")
print(f"Areas, pair and one-electron: {area_pair:.4f}, {area_single:.4f} electrons")
print(f"Defect density: {N * 1e-4:.1e} per cm2")
print(f"Equivalent oxide thickness: {eot * 1e9:.1f} nm")
print(f"Relative permittivities Si, HfO2: {eps_si:.1f}, {eps_hfo2:.1f}")
print(f"HfO2 thickness: {t_hfo2 * 1e9:.2f} nm")
print(f"Silicon doping: {doping * 1e-6:.1e} per cm3")
print(f"Band bending at crossing: {psi_cross:.2f} V")
print(f"Oxide capacitance: {c_ox * uf:.3f} uF/cm2")
print(f"Silicon depletion capacitance: {c_si * uf:.3f} uF/cm2")
print(f"Pair defect capacitance: {c_pair * uf:.3f} uF/cm2")
print(f"One-electron defect capacitance: {c_single * uf:.3f} uF/cm2")
print(f"dpsi/dVg without defects: {slope_none:.3f}")
print(f"dpsi/dVg one-electron defects: {slope_single:.3f}")
print(f"dpsi/dVg pair defects: {slope_pair:.3f}")
print(f"Extra gate voltage, whole pair transition: {1e3 * extra_pair:.1f} mV")
print(f"Finite-U loss of peak: {100 * (1 - chi_pair * kt):.4f} %")
print(f"Level disorder sigma: {sigma:.2f} eV")
print(f"Disordered pair peak: {chi_pair_dis:.2f} per eV")
print(f"Disordered one-electron peak: {chi_single_dis:.2f} per eV")
print(f"Disordered peak ratio: {chi_pair_dis / chi_single_dis:.3f}")
print(f"dpsi/dVg disordered pair defects: {slope_dis:.3f}")
print(f"dpsi/dVg disordered one-electron: {slope_single_dis:.3f}")
print(f"Pair peak at {T_hot:.0f} K: {chi_hot:.2f} per eV")
print(f"Defect depth tried: {depth * 1e9:.1f} nm")
print(f"dpsi/dVg with defects at that depth: {slope_deep:.3f}")
print(f"Mean defect distance: {distance * 1e9:.1f} nm")
print(f"Level step from neighbour, no gate screening: {1e3 * neighbour_step:.1f} meV")
print(f"Odd-state exit time 1/k: {exit_time:.1e} s")
print(f"Pair relaxation time: {tau:.2e} s")
print(f"Corner frequency: {1e-3 / (2 * np.pi * tau):.2f} kHz")
print(f"In-phase fraction at 100 Hz: {in_phase(1e2):.4f}")
print(f"In-phase fraction at 1 MHz: {in_phase(1e6):.2e}")
print(f"Intrinsic density of Si, rough: {n_intrinsic * 1e-6:.0e} per cm3")
print(f"Surface electron density at crossing: {surface_electrons * 1e-6:.2e} per cm3")
print(f"Largest oxide field in transition: {field * 1e-8:.3f} MV/cm")
print("all assertions hold")
```

It prints:

```
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Correlation energy U: -0.50 eV
One-electron energy E1: 0.30 eV
Degeneracies g0, g1, g2: 1, 2, 1
Pair crossing mu*: 0.0500 eV
Odd-state weight w: 1.262e-04
Limit 1/kT: 38.682 per eV
Pair peak: 38.679 per eV
One-electron peak: 9.670 per eV
Peak ratio: 3.9997
Peak ratio at U = -0.1 eV: 3.495
Peak ratio at U = 0.0 eV: 2.000
|U| for 99 % of the limit: 0.238 eV
Pair peak full width at half height: 45.6 meV
One-electron full width: 91.1 meV
Areas, pair and one-electron: 2.0000, 1.0000 electrons
Defect density: 1.0e+12 per cm2
Equivalent oxide thickness: 1.0 nm
Relative permittivities Si, HfO2: 11.7, 20.0
HfO2 thickness: 5.13 nm
Silicon doping: 1.0e+17 per cm3
Band bending at crossing: 0.50 V
Oxide capacitance: 3.453 uF/cm2
Silicon depletion capacitance: 0.129 uF/cm2
Pair defect capacitance: 6.197 uF/cm2
One-electron defect capacitance: 1.549 uF/cm2
dpsi/dVg without defects: 0.964
dpsi/dVg one-electron defects: 0.673
dpsi/dVg pair defects: 0.353
Extra gate voltage, whole pair transition: 92.8 mV
Finite-U loss of peak: 0.0063 %
Level disorder sigma: 0.10 eV
Disordered pair peak: 7.77 per eV
Disordered one-electron peak: 3.63 per eV
Disordered peak ratio: 2.142
dpsi/dVg disordered pair defects: 0.715
dpsi/dVg disordered one-electron: 0.829
Pair peak at 398 K: 29.14 per eV
Defect depth tried: 0.5 nm
dpsi/dVg with defects at that depth: 0.376
Mean defect distance: 10.0 nm
Level step from neighbour, no gate screening: 18.2 meV
Odd-state exit time 1/k: 1.0e-08 s
Pair relaxation time: 7.92e-05 s
Corner frequency: 2.01 kHz
In-phase fraction at 100 Hz: 0.9975
In-phase fraction at 1 MHz: 4.04e-06
Intrinsic density of Si, rough: 1e+10 per cm3
Surface electron density at crossing: 2.51e+11 per cm3
Largest oxide field in transition: 0.130 MV/cm
all assertions hold
```
